\section*{Notes: how a tunnelling Li$^+$ ion in KCl responds to isotope, heat, field and well geometry}

\subsection*{The model and the question}

I put one Li$^+$ ion on a K$^+$ site of KCl and take as premises that its potential has eight minima along $\langle111\rangle$, that ions on different sites do not interact, and that only the tunnelling states of these minima count. I label a well by three signs $(s_x,s_y,s_z)$. Tunnelling along a cube edge flips one sign, with matrix element $-\eta$ and $\eta>0$. If $X_a$ flips $s_a$, then
\begin{equation}
H=-\eta\,(X_x+X_y+X_z).
\end{equation}
The three terms commute, and each $X_a$ has eigenvalues $+1$ (constant in $s_a$) and $-1$ (proportional to $s_a$). Counting the odd factors gives $A_{1g}$ (none), $T_{1u}$ ($s_x,s_y,s_z$), $T_{2g}$ (pairs) and $A_{2u}$ ($s_xs_ys_z$) at $-3\eta,-\eta,+\eta,+3\eta$, with degeneracies 1, 3, 3, 1. This is the spectrum of three independent two-level systems, each of splitting $2\eta$.

With $x=\eta/kT$ the partition function is $Z=(2\cosh x)^3$, so the entropy per ion is
\begin{equation}
S=k\left(\ln Z-x\,\frac{d\ln Z}{dx}\right)=3k\,s(x),\qquad s(x)=\ln(2\cosh x)-x\tanh x .
\end{equation}
It tends to $k\ln 8$ as $x\to0$. Since $s'(x)=-x/\cosh^2x$, it falls as $x$ grows.

A well carries a dipole of size $p$ along its own $\langle111\rangle$ direction, so $p_z=(p/\sqrt3)\,s_z$. I write $E$ for the field acting on the dipole and $-\mathbf p\cdot\mathbf E$ for the coupling. A field along $z$ changes one two-level system to energies $\pm W$:
\begin{equation}
W=\sqrt{\eta^2+b^2},\qquad b=pE/\sqrt3 .
\end{equation}
The free energy of that system is $-kT\ln[2\cosh(W/kT)]$. Minus its second derivative with respect to $E$, at $E=0$, is the polarisability
\begin{equation}
\alpha=\frac{p^2}{3\eta}\tanh\frac{\eta}{kT}.
\end{equation}

My reference is $^7$Li$^+$ at 1 K without a field. \textbf{Question:} what happens to $\alpha$ and $S$ if I change, one at a time, (a) the isotope to $^6$Li$^+$, (b) the temperature to 2 K, (c) the static field along $z$ to 0.001 V/nm, (d) the well directions to $\langle100\rangle$?

\subsection*{Fixing the tunnelling element}

Change (a) needs $\eta$ as a function of mass, so I choose the separable potential
\begin{equation}
V=V_b\sum_{a=x,y,z}\left(\frac{r_a^2}{d^2}-1\right)^2
\end{equation}
with assumed values $V_b=$ 20 meV and $d=$ 0.6 \AA. Its minima lie at $(\pm d,\pm d,\pm d)$. With $u=r_a/d$, each axis obeys
\begin{equation}
\left[-g^2\frac{d^2}{du^2}+(u^2-1)^2\right]\psi=\frac{\varepsilon}{V_b}\,\psi,\qquad g^2=\frac{\hbar^2}{2md^2V_b}.
\end{equation}
The lowest two levels of one axis give $2\eta=\varepsilon_1-\varepsilon_0$. I diagonalise on the grid $u_j=jh$, $|j|\le$ 30, $h=$ 0.08, where $-d^2/du^2$ has the sinc-function matrix elements $\pi^2/(3h^2)$ for $j=l$ and $2(-1)^{j-l}/[h^2(j-l)^2]$ otherwise.

For mass 7.016 amu this gives $\eta_7=$ 0.0678 meV, or $\eta_7/kT=$ 0.786 at the reference temperature. The first level outside the octet, $2\varepsilon_0+\varepsilon_2$, lies above its top, $3\varepsilon_1$, so the eight tunnelling states are the lowest eight.

I also assume $p=\sqrt3\,ed$, the same for both isotopes. The reference values are then $\alpha/4\pi\varepsilon_0=$ 50.2 nm$^3$, with $\varepsilon_0$ here the vacuum permittivity, and $S=$ 1.38$\,k$.

\subsection*{(a) Lighter isotope}

\textbf{Reasoning.} The potential stays and the mass drops to 6.015 amu. The leading WKB factor for one edge is $e^{-\Theta}$, with
\begin{equation}
\Theta=\frac1\hbar\int_{-d}^{d}\sqrt{2mV_b}\left(1-\frac{r^2}{d^2}\right)dr=\frac{4d\sqrt{2mV_b}}{3\hbar}.
\end{equation}
It contains $\sqrt m$, so the lighter ion tunnels more. The exponent alone predicts $\eta_6/\eta_7\approx$ 1.63. A larger $\eta$ makes the ion harder to localise on one side, so $\alpha$ must fall. The fall is bounded: $\alpha\propto1/\eta$ at $T=0$, while for $kT\gg\eta$ the Curie form $p^2/3kT$ contains no $\eta$. The entropy falls too, because $x$ rises.

\textbf{Calculation.} Diagonalisation gives $\eta_6=$ 0.112 meV and $\eta_6/\eta_7=$ 1.65, within a tenth of the WKB estimate. The polarisability changes by the factor
\begin{equation}
\frac{\alpha_6}{\alpha_7}=\frac{\eta_7}{\eta_6}\,\frac{\tanh(\eta_6/kT)}{\tanh(\eta_7/kT)},
\end{equation}
which is 0.794. The zero-temperature factor would be 0.605.

\subsection*{(b) Doubled temperature}

\textbf{Reasoning.} Heat populates the upper state of the $z$ two-level system, whose response opposes that of the lower state, so $\alpha$ falls; $S$ rises because $x$ falls. A pure Curie law would halve $\alpha$, and a frozen ground state would leave it unchanged. I therefore expect a factor between $1/2$ and 1.

\textbf{Calculation.} The double-argument formula for $\tanh$ gives
\begin{equation}
\frac{\alpha(2T)}{\alpha(T)}=\frac{\tanh(x/2)}{\tanh x}=\frac12\left[1+\tanh^2\frac x2\right],
\end{equation}
with $x$ taken at the lower temperature. The factor is 0.570. The entropy rises to 1.86$\,k$, still below its ceiling $k\ln8=$ 2.08$\,k$.

\subsection*{(c) Static field along $z$}

\textbf{Reasoning.} The moment along $z$ cannot exceed $p/\sqrt3$, so its slope $\alpha_{zz}$ must drop once the field is strong enough. The scale is $b/\eta$, here 0.885. At $T=0$ the slope would shrink by $(\eta/W)^3=$ 0.420; for $kT\gg W$ it would not shrink, so I expect a milder loss at the reference temperature. The $x$ and $y$ systems do not feel this field, so $\alpha_{xx}$ and $\alpha_{yy}$ stay put. One splitting widens, so $S$ falls.

\textbf{Calculation.} Differentiating the free energy twice at finite field gives
\begin{equation}
\alpha_{zz}=\frac{p^2}{3}\left[\frac{\eta^2}{W^3}\tanh\frac{W}{kT}+\frac{b^2}{W^2kT}\,\frac{1}{\cosh^2(W/kT)}\right].
\end{equation}
The ratio to the reference is 0.705. The entropy is $k[2s(\eta/kT)+s(W/kT)]=$ 1.26$\,k$.

\subsection*{(d) Wells along $\langle100\rangle$}

\textbf{Reasoning.} I keep $\eta$, $p$ and $T$, and let each of six wells tunnel through $90^\circ$ to its four neighbours. Then $H=-\eta(J-1-P)$, where $J$ is the matrix of ones and $P$ exchanges opposite wells. The levels are $A_{1g}$ at $-4\eta$ ($J=6$, $P=1$), $T_{1u}$ at 0 ($J=0$, $P=-1$) and $E_g$ at $+2\eta$ ($J=0$, $P=1$).

The mean of $p_z^2$ over the wells is $p^2/3$ in both geometries, but the gap from $A_{1g}$ to $T_{1u}$ doubles from $2\eta$ to $4\eta$. At $T=0$ this halves $\alpha$, from $p^2/3\eta$ to $p^2/6\eta$. At high temperature both geometries give $p^2/3kT$. I expect a fall by less than half. The wider gap and the lower ceiling $k\ln6$ point to a smaller $S$.

\textbf{Calculation.} The squared elements of $p_z$ from the $T_{1u}$ state are $p^2/3$ to $A_{1g}$ and $2p^2/3$ to $E_g$. Second-order perturbation theory with Boltzmann weights gives
\begin{equation}
\alpha_{100}=\frac{p^2}{6\eta}\,\frac{e^{4x}+3-4e^{-2x}}{Z_{100}},\qquad Z_{100}=e^{4x}+3+2e^{-2x}.
\end{equation}
The ratio to the reference is 0.726. Putting $Z_{100}$ into $S=k(\ln Z-x\,d\ln Z/dx)$ gives 0.565$\,k$.

\subsection*{Answers side by side}

\begin{tabular}{lcc}
\hline
Single change & $\alpha_{zz}/\alpha_{\rm ref}$ & $S/k$\\
\hline
Reference & 1 & 1.38\\
(a) $^7$Li$^+\to{}^6$Li$^+$ & 0.794 & 0.754\\
(b) $T$ doubled & 0.570 & 1.86\\
(c) field along $z$ & 0.705 & 1.26\\
(d) $\langle111\rangle\to\langle100\rangle$ & 0.726 & 0.565\\
\hline
\end{tabular}

\medskip
All four changes lower $\alpha_{zz}$, but the entropy separates them: heating raises $S$, and the other three lower it. These sizes belong to the model with its assumed $V_b$, $d$ and $p$.